# Why Insulating Holes Leave a Thin Film's Hall Resistance Unchanged

In two dimensions a resistance and a sheet resistivity have the same unit, the ohm. Enlarge a film, its holes and its contacts by one common factor at fixed total current. The current per width falls by that factor, every path grows by it, and every voltage stays the same. Lengths can therefore enter a measured resistance through ratios only, that is, through the shape of the sample.

An isotropic film in a perpendicular magnetic field \(B\) has two material constants: the sheet resistivity \(\rho_s\) and the Hall resistivity \(\rho_H\). Reflecting the film in a line drawn in its plane has the same effect on the material as reversing \(B\), so \(\rho_s\) is even in \(B\) and \(\rho_H\) is odd. With \(m=\rho_H/\rho_s\), the part of a four-terminal resistance that is odd in \(B\) must have the form

\[
R_{\rm odd}=\rho_H\,G(m^2,\text{shape}).
\]

For the zero-field resistance the same argument gives \(\rho_s F(\text{shape})\). Holes change the shape, so both \(F\) and \(G\) might be expected to change. \(F\) does. \(G\) equals 1 for every pattern of holes, under conditions that the derivation makes plain.

## The model

Let \(\mathbf J\) be the current per unit width. A carrier of charge \(q\), mass \(M\) and relaxation time \(\tau\) drifts with velocity \(\mathbf v\) given by \(M\mathbf v/\tau=q(\mathbf E+\mathbf v\times\mathbf B)\). With \(\mathbf J=nq\mathbf v\), sheet density \(n\) and \(\mathbf B=B\hat{\mathbf z}\), we have \(\mathbf v\times\mathbf B=-B\,\hat{\mathbf z}\times\mathbf v\), and hence

\[
\mathbf E=\rho_s\mathbf J+\rho_H\,\hat{\mathbf z}\times\mathbf J,\qquad
\rho_s=\frac{M}{nq^2\tau},\quad \rho_H=\frac{B}{nq}.
\]

Here \(\hat{\mathbf z}\times\mathbf J=(-J_y,J_x)\). If \(\tau\) depends on energy, the form survives and \(\rho_H\) acquires a Hall factor. This factor is a constant in weak fields; in stronger fields both it and \(\rho_s\) depend on \(B\). The derivation below takes both coefficients to be the same everywhere in the film. For the Hall result alone a uniform \(\rho_H\) is enough: \(\rho_s\) may vary from place to place and may depend on \(B\), because it is even in \(B\) and so takes the same values at \(+B\) and \(-B\).

The holes pass through the whole thickness, and no current crosses their edges. Current \(I\) enters and leaves through small contacts on the outer edge, with an injection profile that does not depend on \(B\). The voltage probes are points that draw no current.

## The magnetic field does not move the current

In steady flow \(\nabla\cdot\mathbf J=0\), so we may define a stream function by \(J_x=\partial_y\psi\), \(J_y=-\partial_x\psi\). Its gradient is

\[
\nabla\psi=(-J_y,J_x)=\hat{\mathbf z}\times\mathbf J .
\]

In a film with holes we must check that \(\psi\) has one value at each point. Around a counterclockwise loop it changes by \(\oint(J_x\,dy-J_y\,dx)\), which is the net current leaving the loop. A hole neither supplies nor removes current, so the change is zero.

At \(B=0\) the electric field is a gradient, so \(\mathbf J=-\nabla u\) with a single-valued \(u\). Insert this same \(\mathbf J\) into the law at finite field:

\[
\mathbf E=-\rho_s\nabla u+\rho_H\nabla\psi=-\nabla\phi,\qquad
\phi=\rho_s u-\rho_H\psi .
\]

The old current pattern comes with a valid, single-valued potential. It also meets all the edge conditions, because these concern \(\mathbf J\) alone. It is therefore a solution at any \(B\).

It is the only one. Let \(\delta\mathbf J\) and \(\delta\phi\) be the difference of two solutions with the same injection. Since \(\mathbf J\cdot(\hat{\mathbf z}\times\mathbf J)=0\),

\[
\int\rho_s|\delta\mathbf J|^2dA=-\int\delta\mathbf J\cdot\nabla\delta\phi\,dA
=-\oint\delta\phi\,\delta\mathbf J\cdot\mathbf n\,dl=0,
\]

where \(\mathbf n\) points out of the film. The last step holds because \(\delta\mathbf J\) has no normal component on any edge. Hence \(\delta\mathbf J=0\).

The physical content is that the Hall field of a uniform film is a pure gradient. An electrostatic potential can therefore balance it completely, and nothing is left to drive a circulating current around a hole.

## What the probes read

For probes \(P\) and \(Q\),

\[
\phi_P-\phi_Q=\rho_s(u_P-u_Q)+\rho_H(\psi_Q-\psi_P).
\]

The difference \(\psi_Q-\psi_P=\int_P^Q(J_x\,dy-J_y\,dx)\) is the current that crosses a path from \(P\) to \(Q\) from the walker's left to the right. Put \(P\) on the lower edge, \(Q\) on the upper edge, and let the current flow towards \(+x\). All of \(I\) crosses the path, however it winds between the holes. The same follows from the rim alone: \(\psi\) is constant along an insulating edge and changes by \(I\) across a current contact. Thus

\[
R(B)=\frac{\phi_P-\phi_Q}{I}=\rho_s\frac{u_P-u_Q}{I}+\rho_H,\qquad
\frac{R(B)-R(-B)}{2}=\rho_H .
\]

This is \(G=1\), with no restriction to small \(m\). The first term comes from probes that do not lie on one zero-field equipotential; it is even in \(B\) and cancels. If the current contacts do not separate the probes along the outer edge, no net current crosses the path and the odd part is zero.

A finite-element solution for \(\phi\), which makes no use of \(\psi\), tests this at \(m=0.5\). The film had twelve holes of unequal size and irregular position, covering 17% of the area, with contacts at unrelated places on the rim. The odd resistance was \(1.002\,\rho_H\) for separated probes and below \(10^{-4}\rho_H\) in magnitude for unseparated ones. Since the derivation gives 1, the excess of 0.2% measures the numerical error.

## Why the sheet resistance rises

Compare the true zero-field flow \(\mathbf J=-\nabla u\) with any other divergence-free flow \(\mathbf J+\mathbf d\) that has the same injection and crosses no insulating edge. Then

\[
\int|\mathbf J+\mathbf d|^2dA=\int|\mathbf J|^2dA-2\int\mathbf d\cdot\nabla u\,dA+\int|\mathbf d|^2dA .
\]

The middle integral equals \(\oint u\,\mathbf d\cdot\mathbf n\,dl=0\), so the true flow has the least dissipation. Now take the flow in a perforated film and set it to zero inside the holes. It is an allowed trial flow for the solid film, so it dissipates at least as much as the solid film's own flow. At fixed injection, holes cannot lower the dissipated power. The Hall field does no work, so this also holds at finite \(B\) for a given \(\rho_s\).

The statement concerns total power, and thus the effective sheet resistance of a film with many holes. It does not fix the change of the voltage between two arbitrary probes near one large hole.

For circular holes the rise can be calculated. Write a vector as a complex number, \(E=E_x+iE_y\). The operation \(\hat{\mathbf z}\times\) becomes multiplication by \(i\), so \(J=sE\) with \(1/s=\rho_s+i\rho_H\). Consider a disc of radius \(a\) with constant \(s_1\) in a film with constant \(s\). Outside, \(\mathbf E\) has neither divergence nor curl. With \(w=x+iy\), the field that tends to \(E_0\) far away and carries a dipole is

\[
E=E_0+\beta\,a^2/\bar w^{2}.
\]

On the circle \(w=ae^{i\theta}\) this is \(E_0+\beta e^{2i\theta}\). Multiplication by \(e^{-i\theta}\) puts the radial component in the real part and the tangential component in the imaginary part. Inside, let the field be a constant \(E_1\). Continuity of tangential \(E\) and of radial \(J\) at every \(\theta\) gives

\[
E_1=E_0-\bar\beta,\qquad s_1E_1=sE_0+\bar s\bar\beta ,
\]

because \({\rm Im}(\beta e^{i\theta})=-{\rm Im}(\bar\beta e^{-i\theta})\) and \({\rm Re}(s\beta e^{i\theta})={\rm Re}(\bar s\bar\beta e^{-i\theta})\). Eliminating \(E_1\),

\[
\bar\beta=\frac{s_1-s}{s_1+\bar s}E_0 .
\]

Surround the disc by a ring of film out to radius \(b\), with \(f=a^2/b^2\). Replace disc and ring together by a uniform disc of constant \(s_*\), chosen so that the field outside \(b\) does not change. The dipole strengths must agree, \(\beta a^2=\beta_*b^2\), or \(\beta_*=f\beta\):

\[
\frac{s_*-s}{s_*+\bar s}=f\,\frac{s_1-s}{s_1+\bar s}.
\]

Filling the plane with such coated discs of all sizes gives a medium of constant \(s_*\). For holes \(s_1=0\), and cross-multiplication gives \(\bar s(s_*-s)=-fs(s_*+\bar s)\), or \(s_*(\bar s+fs)=s\bar s(1-f)\). Therefore

\[
\frac1{s_*}=\frac{1/s+f/\bar s}{1-f}
=\rho_s\frac{1+f}{1-f}+i\rho_H ,
\]

since \(1/\bar s=\rho_s-i\rho_H\). The real part grows and the imaginary part stays. For few holes the sheet resistance rises by the fraction \(2f\). A uniform film with the same number of carriers would have the ratio \(1/(1-f)\), a rise of only \(f\); the other \(f\) comes from the uneven flow round the holes.

## Where the missing carriers went

A perforated film has fewer carriers per unit of total area. If the average density \((1-f)n\) governed the Hall effect, the Hall resistance would rise by the factor \(1/(1-f)\). To see why it does not, let \(\mathbf J'\) be the zero-field flow when unit current is sent in at \(P\) and out at \(Q\), with potential \(\phi'\). For any \(\rho_s\) and \(\rho_H\), even varying in space, \(-\int\mathbf J'\cdot\nabla\phi\,dA=\phi_P-\phi_Q\). Insert the law for \(\mathbf E=-\nabla\phi\):

\[
\phi_P-\phi_Q=\int\rho_s\mathbf J'\cdot\mathbf J\,dA+\int\rho_H\,(J_xJ'_y-J_yJ'_x)\,dA .
\]

In the first integral \(\rho_s\mathbf J'=-\nabla\phi'\), so it depends only on \(\phi'\) and the fixed injection of \(\mathbf J\). If \(\rho_s\) does not depend on \(B\), neither does this term. The Hall signal is the part of the second integral that is odd in \(B\). In this integral each area counts by the product of two currents.

In a uniform film \(J_xJ'_y-J_yJ'_x=\mathbf J'\cdot\nabla\psi=\nabla\cdot(\psi\mathbf J')\). The integral becomes \(\oint\psi\,\mathbf J'\cdot\mathbf n\,dl=\psi_Q-\psi_P=I\), and hole edges contribute nothing because \(\mathbf J'\cdot\mathbf n=0\) there. A hole removes area, but at fixed total current the flow that goes round it raises the product elsewhere by exactly the lost amount.

This balance belongs to two dimensions. Take a thick material with closed spherical voids and weak \(B\) along \(z\). In \(d\) dimensions, a unit flow along \(\mathbf e\) around a round void is

\[
\mathbf J=(1+c)\mathbf e-d\,c\,(\mathbf e\cdot\hat{\mathbf r})\hat{\mathbf r},\qquad
c=\frac{(a/r)^d}{d-1}.
\]

At \(r=a\) its radial part vanishes. For flows along \(x\) and \(y\), the product \(J_xJ'_y-J_yJ'_x\) is \((1+c)^2-d\,c(1+c)(\hat r_x^2+\hat r_y^2)\). The angular average of \(\hat r_x^2+\hat r_y^2\) is \(2/d\), which leaves \(1-c^2\). Averaged over a coated cell with void fraction \(f\), including the empty void, this gives \((1-f)[1-f/(d-1)^2]\), while each mean current is \(1-f\). The effective Hall resistivity relative to that of the solid is the mean product divided by the product of the means:

\[
\frac{\rho_H^*}{\rho_H}=\frac{1-f/(d-1)^2}{1-f}.
\]

For \(d=2\) it is 1. For \(d=3\) it is \((1-f/4)/(1-f)\), or 1.18 at \(f=0.196\). Current that can pass above and below a void no longer makes up for the lost volume in the required way.

## A perforated MoS2 bar

A monolayer of MoS2 suits the model because it leaves the current no third direction. Consider a bar 8 µm long and 3 µm wide at 300 K, with holes 500 nm across on a square grid of pitch 1000 nm. Rough typical values are \(n=10^{13}\) cm\(^{-2}\) and a mobility \(\mu=30\) cm²/Vs. At \(B=1\) T, \(m=\mu B=0.003\) in magnitude. The solid film has

\[
\rho_s=\frac1{en\mu}=20.8\ \text{k}\Omega,\qquad |\rho_H|=\frac{B}{en}=62.4\ \Omega .
\]

The hole fraction is \(f=\pi(250/1000)^2=0.196\), so the predicted sheet-resistance ratio is \(1.196/0.804=1.49\). The finite-element solution of the whole bar, with current injected uniformly at its ends, gives 1.487 against 1.489 from the formula. The sheet resistance becomes 30.9 kΩ. The calculated Hall resistance is 62.6 Ω, equal to the solid value within the numerical error of 0.2%. The area-averaged density would have given \(62.4\times1.244\approx78\ \Omega\).

Within the Drude model, and if the density between the holes is uniform, a Hall measurement on this bar with fixed injection and point-like voltage probes therefore returns the density of the material between the holes, \(1.0\times10^{13}\) cm\(^{-2}\). The apparent Hall mobility, \(R_H/(BR_s)\), drops from 30 to 20 cm²/Vs, although the relaxation time \(\tau\) of the material is unchanged.

The even part of the signal must be removed here, by reversing \(B\) or, as long as \(\rho_s\) does not depend on \(B\), by subtracting the zero-field reading. Along the bar the resistance is on average \(30.9\ \text{k}\Omega/3\ \mu\text{m}\approx10\ \Omega\) per nanometre, so a probe misalignment of 10 nm produces an even signal of roughly 85 to 125 Ω, depending on its place along the edge. This is larger than the Hall signal.

## When the Hall resistance does change

**Contacts on holes.** A probe on a hole edge sees only the current between itself and its partner. In the bar each of the three rows of cells carries \(I/3\), half of it below the hole. Between the lower edge and a hole the Hall resistance should be \(\rho_H/6\) for the lowest row and \(\rho_H/3+\rho_H/6=\rho_H/2\) for the middle row; the field solution gives 0.166 and 0.500. If both current contacts sit on one hole, \(\psi\) is constant along the whole outer edge and outer probes should see no Hall signal. The calculated value is \(0.001\,\rho_H\).

**Wide metal contacts.** A metal edge imposes zero tangential field. With \(\mathbf E\) normal to the edge, the law requires a tangential current \(|J_t|=|m J_n|\), so the injected pattern now depends on \(B\). At \(m=0.5\) the root-mean-square change of current, relative to the zero-field current, is 15% with full-width metal ends and 0.1% with fixed injection, the latter being numerical error. At the example's field, metal ends reduce the Hall resistance to about 0.973 of \(\rho_H\) at the bar's centre (the mesh used gives 0.976, high by 0.002 to 0.003), and to 0.70 at 1 µm from an end. Metal voltage probes that lie along the edge matter too, because current can enter them at one place and leave at another. With fixed injection, a pair of such probes at the bar's centre lowers the Hall resistance by about 3% if each covers 0.1 µm of the edge, and by about 13% if each covers 0.5 µm. These probes lie between two columns of holes; moved half a pitch, beside a column of holes, the wider pair costs about 15%. These figures are for ideal metal contacts. With an interface resistance of 5 kΩ·µm, a plausible value for MoS2, the two probe effects shrink to about 0.3% and 5%, while the effect of the metal ends at the bar's centre changes little.

**Holes that still conduct.** Suppose the discs keep a fraction \(k\) of the density at unchanged mobility. Their local Hall resistivity is \(\rho_H/k\). At low field the disc formulas give \(E_1=2E_0/(1+k)\), so the current inside is \(2k/(1+k)\) times the current \(J_0=sE_0\) in the distant film. The cell average is

\[
\langle J\rangle=\left[(1-f)+\frac{2kf}{1+k}\right]J_0=\frac{1+k-f(1-k)}{1+k}\,J_0 .
\]

The discs add an extra Hall resistivity \((1/k-1)\rho_H\), weighted by the squared ratio of inner to mean current:

\[
\frac{\rho_H^*}{\rho_H}=1+\frac{4k(1-k)f}{[1+k-f(1-k)]^2}.
\]

For \(k=0.3\) this is \(1+0.165/1.35=1.122\), and the field solution gives 1.1225. As \(k\to0\) the local Hall resistivity diverges as \(1/k\), but its weight vanishes as \(k^2\), so the insulating limit is smooth. Discs that keep some of their carriers thus disturb the density reading, while fully emptied holes do not.

Two assumptions that a real MoS2 bar may break are uniform density and narrow contacts. The cases above put their cost at +12% for discs left at 30% density and about −2.7% for full-width metal ends with point probes at the bar's centre; ideal metal voltage probes covering 0.5 µm of each edge cost about 13%, and resistive ones less. A gate can break the first assumption by itself. If the carriers are induced through 300 nm of SiO2, which takes about 140 V and an oxide field of 4.6 MV/cm, roughly half the breakdown field, fringing fields crowd charge at the hole rims. A classical electrostatic estimate for one round cell, with the film as a perfect conductor, raises the mean density of the remaining film by about 18%. The Hall resistance then falls by about 10%, and the sheet-resistance ratio is about 1.22 instead of 1.49. The figures for the bar therefore apply to a film whose density is uniform, for example one set by fixed dopants that are uniform between the holes and absent from the holes themselves. Dopants left in place at the holes, say in the substrate, could by charge neutrality raise the mean density between the holes by up to 24%. The further effects estimated below are smaller. With an effective mass of roughly half the electron mass, the mean free path is about 1.3 nm, against 500 nm between holes, so a local conduction law is justified. The free path is, however, shorter than the carrier wavelength of about 10 nm, and \(\hbar/\tau\) is about three times the thermal energy. The Drude relation \(\rho_H=B/(nq)\) is then only a rough guide to the absolute density. The comparison of solid and perforated film needs only the local law with uniform coefficients. A classical estimate of the edge depletion for a rough band bending of 0.5 V is 0.7 nm; a fully depleted rim merely enlarges the hole, by 0.1% of the film area in total. Since this width is below the carrier wavelength, the real rim may be wider, but even 5 nm would remove only 0.8% of the area. At 1 µA, gating by the voltage drop along the bar changes the density by about 0.06%, for 300 nm of SiO2 beneath. The Hall factor is a separate matter: in semiclassical theory, itself only a rough guide here, it would be 1.35 if the scattering time were proportional to energy. It would then bias the density inferred from either film by the same factor, but would leave the comparison between solid and perforated film intact. The numerical output below lists the main inputs and several of these estimates.

## Computed values

```
Bar length, width: 8.0, 3.0 um
Hole pitch, diameter: 1000, 500 nm
Hole area fraction f: 0.1963
Input sheet density (rough): 1.00e+13 cm^-2
Input mobility (rough): 30.0 cm2/Vs
Magnetic field: 1.0 T; temperature: 300 K
Mobility times field m: 0.0030
Solid film sheet resistance: 20.81 kohm
Solid film Hall resistance magnitude: 62.42 ohm
Sheet resistance ratio, field solution: 1.4869
Sheet resistance ratio, (1+f)/(1-f): 1.4886
Perforated sheet resistance: 30.94 kohm
Hall ratio at example field: 1.0022
Perforated Hall resistance magnitude: 62.55 ohm
Apparent density: 9.978e+12 cm^-2
Apparent Hall mobility: 20.22 cm2/Vs
Area-averaged density would give Hall ratio: 1.2443
Large test value of m: 0.50; Hall ratio: 1.0018
RMS current change, fixed injection, large m: 0.00121
RMS current change, metal ends, large m: 0.1536
Disordered film hole fraction: 0.1716
Disordered film Hall ratio, large m: 1.0018
Same film, unseparated probes, Hall ratio: -0.00007
Disc density ratios 1, 0.3, 0: end-to-end resistance / rho_s:
  1.3333, 1.6061, 1.8934
Probe on bottom-row hole, Hall ratio: 0.1663
Probe on middle-row hole, Hall ratio: 0.5002
Both current contacts on one hole, Hall ratio: 0.00088
Discs at density ratio 0.3, Hall ratio: 1.1225
Same, effective medium: 1.1220
Same, reciprocity integral: 1.1225
Through-hole Hall ratio by quadrature: 1.00000
Spherical-void Hall ratio, same f: 1.1832
Metal ends, Hall ratio at bar centre: 0.9756
Metal ends, Hall ratio 1 um from end: 0.6993
Effective mass (rough): 0.50 electron masses
Fermi level above band edge / kT: 0.422
Mean free path: 1.29 nm
Free path / gap between holes: 0.00258
Hall factor if scattering time is proportional to energy: 1.354
Landau spacing / kT: 0.00896
Edge band bending (rough): 0.5 V
Edge depletion width estimate: 0.68 nm
Depleted rim area fraction: 0.00106
SiO2 thickness (rough): 300 nm; permittivity: 3.9
SiO2 heat conductivity (rough): 1.4 W/(m K)
Drive current: 1.0 uA
Hall voltage magnitude: 62.55 uV
Voltage drop along bar: 82.5 mV
Relative density change by that drop: 0.000593
Mean temperature rise: 0.737 mK
```
